\section*{Neutral-donor degeneracy factor of a three-valley donor in 4H-SiC}

\section{The result}

Consider a shallow donor in 4H-SiC whose lowest bound orbital is a singlet at energy $-E_D$, measured from the conduction-band edge, with an orbital doublet at $-E_D+\Delta$. In thermal equilibrium the densities of neutral and ionized donors, $N^0$ and $N^+$, satisfy
\begin{equation}
\frac{N^0}{N^+}=g(T)\,e^{\beta(\mu+E_D)},\qquad
g(T)=2+4e^{-\beta\Delta},
\label{eq:result}
\end{equation}
where $\beta=1/kT$ and $\mu$ is the chemical potential, also measured from the band edge. With $N_D=N^0+N^+$ this is equivalent to
\begin{equation}
N^+=\frac{N_D}{1+g\,e^{\beta(\mu+E_D)}} .
\label{eq:ionized}
\end{equation}
Here $g$ multiplies the weight of the neutral donor. If a formula places the factor on the ionized donor instead, the reciprocal must be used.

The result assumes that donors are independent, that the ionized donor has one internal state, that repulsion excludes a second bound electron, and that spin-orbit splitting is small compared with $kT$. It counts the 1s manifold alone. Higher bound states add to $g$, and the example below shows that at room temperature their contribution need not be small.

\section{Why the orbitals split into one and two}

The conduction band of 4H-SiC has its minima at the M points of the hexagonal Brillouin zone. These are the centres of its six side faces and form three pairs $\pm\mathbf M_i$, and the members of a pair differ by a reciprocal-lattice vector. They are the same Bloch state, so there are three valleys.

Let $\phi_1$ be the 1s donor orbital built from valley 1. Without spin-orbit coupling, complex conjugation commutes with the Hamiltonian $H$ and sends $\mathbf M_1$ to $-\mathbf M_1$, which is the same valley. The conjugate of $\phi_1$ is therefore $\phi_1$ times a phase, and a suitable choice of phase makes $\phi_1$ real.

The donor site lies on a threefold axis. Let $R$ be the rotation by $120^\circ$ about it, and define
\begin{equation}
\phi_2=R\phi_1,\qquad \phi_3=R\phi_2,\qquad R\phi_3=R^3\phi_1=\phi_1 .
\label{eq:rotation}
\end{equation}
These functions are real. We take them to be orthonormal; symmetric orthonormalization removes any small overlap without spoiling \eqref{eq:rotation}.

Define $W_{ij}=\langle\phi_i|H|\phi_j\rangle$. Because $R$ is unitary and commutes with $H$, rotating both functions leaves a matrix element unchanged:
\begin{equation}
W_{11}=W_{22}=W_{33}=a,\qquad W_{12}=W_{23}=W_{31}=w .
\end{equation}
The functions are real and $H$ is Hermitian, so $W_{ij}=W_{ji}$ and $w$ is real. The other three off-diagonal elements also equal $w$, and
\begin{equation}
W=\begin{pmatrix}a&w&w\\ w&a&w\\ w&w&a\end{pmatrix}
=(a-w)I+wJ ,
\label{eq:matrix}
\end{equation}
where $I$ is the unit matrix and every element of $J$ is 1. For a coefficient vector $\mathbf c$, each component of $J\mathbf c$ is $c_1+c_2+c_3$. There are two cases:
\begin{align}
\mathbf c=\tfrac1{\sqrt3}(1,1,1):&\quad J\mathbf c=3\mathbf c,
&E_{\rm singlet}&=a+2w,\label{eq:singlet}\\
c_1+c_2+c_3=0:&\quad J\mathbf c=0,
&E_{\rm doublet}&=a-w.\label{eq:doublet}
\end{align}
The condition in \eqref{eq:doublet} leaves two independent vectors, hence a doublet. Subtraction gives
\begin{equation}
\Delta=E_{\rm doublet}-E_{\rm singlet}=-3w .
\label{eq:delta}
\end{equation}
The singlet is lowest when $w<0$.

Symmetry does not fix this sign. Suppose that the valleys are coupled by a potential $v(\mathbf r)$ confined to the central cell. Rotation about the donor leaves its position fixed, so $\phi_1(0)=\phi_2(0)=\phi_3(0)$. If this value is not zero and the orbitals vary little across the range of $v$, then
\begin{equation}
w\simeq\phi_1(0)^2\int v(\mathbf r)\,d^3r ,
\end{equation}
which is negative for an attractive central cell. The singlet combination has a large amplitude at the donor and gains energy. The doublet has amplitude $(c_1+c_2+c_3)\phi_1(0)=0$ there and does not feel $v$ in this approximation.

A lattice calculation tests the symmetry argument without assuming \eqref{eq:matrix}. It uses a periodic triangular lattice of $20\times20$ sites with positive first- and second-neighbour matrix elements $+t$ and $+0.5t$, for which the band minima lie at the three M points. The donor is a smooth Gaussian well $-1.5t\,e^{-r^2/8}$, with $r$ in lattice spacings, with an extra $-0.5t$ on its central site. The lowest level is single, and a degenerate pair lies $0.1807t$ above it. Valley orbitals constructed from these three states have equal couplings $w=-0.0602t$, in agreement with \eqref{eq:delta}. Three changes show what each ingredient does:
\begin{itemize}
\item Without the central-site term, the three levels spread over $0.006t$, about 3\% of the former splitting. This residue depends on how smooth the well is: for $e^{-r^2/4}$ it is $0.038t$, against a splitting of $0.257t$ with the central term.
\item With $+0.5t$ on the central site, a degenerate pair is lowest and the third level lies $0.109t$ higher.
\item With the attractive site restored and the nearest-neighbour hopping in one direction raised by 2\%, the pair splits by $0.055t$. The doublet therefore needs the threefold symmetry.
\end{itemize}
This lattice illustrates the symmetry; its energies are not those of SiC.

\section{Counting the states of one donor}

Each orbital holds an electron of either spin. The singly occupied donor thus has two states at $-E_D$ and four at $-E_D+\Delta$. A state with $N$ electrons and energy $E$ has grand-canonical weight $e^{-\beta(E-\mu N)}$. The ionized donor has $N=0$ and $E=0$, so its weight is 1. The sum over allowed states is
\begin{align}
Z&=1+2e^{\beta(\mu+E_D)}+4e^{\beta(\mu+E_D-\Delta)}\nonumber\\
&=1+\left(2+4e^{-\beta\Delta}\right)e^{\beta(\mu+E_D)} .
\label{eq:Z}
\end{align}
The probability of being ionized is $1/Z$, and that of being neutral is $(Z-1)/Z$. Their ratio is $Z-1$, which is \eqref{eq:result}.

Repulsion enters through the absence of terms with two or more electrons. If the six spin-orbitals filled independently, the mean number of bound electrons would be
\begin{equation}
\bar N_{\rm free}=\frac{2}{e^{-\beta(\mu+E_D)}+1}
+\frac{4}{e^{-\beta(\mu+E_D-\Delta)}+1}.
\end{equation}
For $E_D=60$~meV, $\Delta=8$~meV, $T=300$~K and $\mu=-E_D$, this gives 2.69 electrons on a donor whose core binds one electron in the neutral state. Equation \eqref{eq:Z} gives $g/(1+g)=4.935/5.935=0.83$. The two counts agree when $e^{\beta(\mu+E_D)}\ll1$, since both then reduce to $g\,e^{\beta(\mu+E_D)}$: a second electron is improbable even without repulsion.

A hydrogenic donor can weakly bind a second electron, so leaving out the negative donor needs a condition. Let its energy be $-E_D-A$, and generously assign this energy to all $\binom62=15$ ways of placing two electrons in the six spin-orbitals. Its weight relative to the neutral donor is
\begin{equation}
\frac{N^-}{N^0}=\frac{15\,e^{\beta(2\mu+E_D+A)}}{g\,e^{\beta(\mu+E_D)}}
=\frac{15}{g}\,e^{\beta(\mu+A)} .
\label{eq:minus}
\end{equation}
The ratio $N^0/N^+$ in \eqref{eq:result} is unaffected by negative donors, but \eqref{eq:ionized} omits them from $N_D$ and so requires $N^-$ to be small compared with $N_D$.

\section{Limits and the choice of reference energy}

For $kT\ll\Delta$ the doublet is empty and $g\to2$, the spin degeneracy of the singlet. For $kT\gg\Delta$ expansion of the exponential gives
\begin{equation}
g=6-4\beta\Delta+O[(\beta\Delta)^2].
\end{equation}
The limit 6 belongs to the 1s manifold taken alone. The midpoint $g=4$ requires $e^{-\beta\Delta}=1/2$, or $T=\Delta/(k\ln2)$.

If the doublet is lowest and $-E_D$ denotes its energy, the same count has four states at $-E_D$ and two at $-E_D+\Delta$:
\begin{equation}
g_{\rm inverted}=4+2e^{-\beta\Delta}.
\end{equation}
Its low-temperature limit is 4, so the order of the levels matters most in the cold.

A degeneracy factor has meaning only together with its reference energy. The mean 1s level lies at $[-E_D+2(-E_D+\Delta)]/3=-(E_D-2\Delta/3)$. If this level is used as the reference, the same neutral weight requires
\begin{equation}
g'=g\,e^{2\beta\Delta/3}
=2e^{2\beta\Delta/3}+4e^{-\beta\Delta/3}
=6+\tfrac23(\beta\Delta)^2+\cdots .
\end{equation}
The linear terms cancel. Combining $g'$ with the singlet energy, or $g$ with the mean energy, would make the ratio $N^0/N^+$ too large or too small, respectively, by the factor $e^{2\beta\Delta/3}$.

The excited doublet also changes an apparent ionization energy. Let $p=4e^{-\beta\Delta}/g$ be the fraction of neutral donors in the doublet. Then
\begin{equation}
\frac{d}{d\beta}\ln\left(g\,e^{\beta E_D}\right)
=E_D-\frac{4\Delta e^{-\beta\Delta}}{g}=E_D-p\Delta .
\label{eq:slope}
\end{equation}
This is the mean energy needed to lift an electron from a neutral donor to the band edge.

\section{Carrier density with compensation}

For a nondegenerate band, three valleys with two spins and principal masses $m_1,m_2,m_3$ give
\begin{align}
n&=6e^{\beta\mu}\prod_{i=1}^3\int_{-\infty}^{\infty}
\frac{dk_i}{2\pi}\,e^{-\beta\hbar^2k_i^2/2m_i}\nonumber\\
&=6e^{\beta\mu}\prod_{i=1}^3
\left(\frac{m_i kT}{2\pi\hbar^2}\right)^{1/2}
\equiv N_c e^{\beta\mu}.
\label{eq:Nc}
\end{align}
Each integral is a Gaussian, $\int e^{-\alpha k^2}dk=\sqrt{\pi/\alpha}$. Replacing $e^{\beta\mu}$ by $n/N_c$ in \eqref{eq:ionized} gives the neutrality condition. For donor site types $s$ and fully ionized acceptors of density $N_A$,
\begin{equation}
n+N_A=\sum_s N_s f_s,\qquad
f_s=\frac{1}{1+g_s(n/N_c)e^{\beta E_s}} .
\label{eq:neutral}
\end{equation}

To see how strongly $g$ matters, change every $\ln g_s$ by the same small amount $\delta\ln g$ at fixed temperature and doping. With $y_s=g_s(n/N_c)e^{\beta E_s}$ and $f_s=1/(1+y_s)$,
\begin{equation}
\delta f_s=-\frac{y_s}{(1+y_s)^2}\,\delta\ln y_s
=-f_s(1-f_s)(\delta\ln g+\delta\ln n).
\end{equation}
Define $S=\sum_sN_sf_s(1-f_s)$. Equation \eqref{eq:neutral} gives $n\,\delta\ln n=-S(\delta\ln g+\delta\ln n)$, and hence
\begin{equation}
\frac{\delta\ln n}{\delta\ln g}=-\frac{S}{n+S}.
\label{eq:sensitivity}
\end{equation}
Since $f_s\le1$, $S$ cannot exceed $\sum_sN_s(1-f_s)$, the density of neutral donors. When neutral donors are far fewer than free electrons, $S\ll n$ and $g$ has little effect.

At strong freeze-out, let the shallow donors have density $N_h>N_A$, let deeper donors be neutral, and let $n$ be much smaller than both $N_A$ and $N_h-N_A$. Then $N_A=N_h/(1+y_h)$, so $y_h=(N_h-N_A)/N_A$ and
\begin{equation}
n=\frac{N_c}{g_h}\,\frac{N_h-N_A}{N_A}\,e^{-\beta E_h}.
\label{eq:freeze}
\end{equation}
Here $n\propto1/g_h$. By \eqref{eq:slope}, the slope of $\ln(n/N_c)$ against $\beta$ is $-(E_h-p\Delta_h)$. If instead $N_A\ll n\ll N_h$, with the deeper donors still neutral, then $n\simeq N_h/y_h$ and
\begin{equation}
n\simeq\left(\frac{N_cN_h}{g_h}\right)^{1/2}e^{-\beta E_h/2}.
\end{equation}
The dependence weakens to $g_h^{-1/2}$. These two powers are the values $-1$ and $-1/2$ of \eqref{eq:sensitivity}, reached for $S\gg n$ and $S\simeq n$.

\section{Nitrogen in an n-type layer}

Take $10^{17}$~cm$^{-3}$ nitrogen donors, half on hexagonal and half on cubic sites, and $N_A=5\times10^{15}$~cm$^{-3}$. Rough typical energies are $E_D=60$~meV and $\Delta=8$~meV for the hexagonal site, and 100 and 45~meV for the cubic site. The factors reach 4 at 134~K and 753~K respectively. At 300~K, $kT=25.85$~meV and
\begin{align}
g_{\rm hex}&=2+4e^{-8/25.85}=4.94,\\
g_{\rm cub}&=2+4e^{-45/25.85}=2.70 .
\end{align}
One common factor would therefore not describe both sites.

The inputs are rough, and the extra digits below are kept only so that the arithmetic can be followed. The neutrality solution is $n=7.03\times10^{16}$~cm$^{-3}$. With masses $0.58$, $0.31$ and $0.33\,m_e$, which give $N_c=1.834\times10^{19}$~cm$^{-3}$, $n/N_c=3.835\times10^{-3}$, and the two neutral-to-ionized ratios are
\begin{align}
y_{\rm hex}&=4.935(3.835\times10^{-3})e^{60/25.85}=0.193,\\
y_{\rm cub}&=2.702(3.835\times10^{-3})e^{100/25.85}=0.496.
\end{align}
The ionized densities are $4.19\times10^{16}$ and $3.34\times10^{16}$~cm$^{-3}$. Their sum less $N_A$ returns $n$. From these fractions $S=1.79\times10^{16}$~cm$^{-3}$, so \eqref{eq:sensitivity} gives $-0.20$: a small fractional increase of both factors lowers $n$ by one fifth of that fraction.

With doping and energies held fixed, setting $g=2$ on both sites raises $n$ by 42\% at 100~K, 9\% at 300~K and 3\% at 500~K. Setting $g=6$ lowers it by 30\%, 12\% and 3\%. At 40~K, where $g_{\rm hex}=2.39$, the full solution and \eqref{eq:freeze} both give $9.26\times10^{10}$~cm$^{-3}$. The choice $g=2$ then raises $n$ by the factor $2.393/2=1.20$. At this temperature $p=0.393/2.393=0.164$, and the slope energy is $60-0.164\times8=58.7$~meV. These 40~K figures belong to the model of sharp levels. The Coulomb energy at the spacing of the $5\times10^{15}$~cm$^{-3}$ ionized donors is 2.5~meV, comparable to $kT=3.4$~meV, and lowering the levels by that amount would double $n$.

\section{What the 1s count leaves out}

Excited orbitals give the largest correction at 300~K if they are counted plainly, and the least certain one. A hydrogenic model with mean mass $0.39m_e$ and relative permittivity 9.8 has a Rydberg of 55.3~meV. Its $n=2$ shell is bound by one quarter of this, 13.8~meV, and has $4\times3\times2=24$ states including valleys and spin. A plain Boltzmann count adds
\begin{equation}
\delta g_s=24\,e^{-\beta(E_s-13.8\,{\rm meV})} .
\end{equation}
At 100~K this is 0.11 for the hexagonal site, and $n$ falls by 2\%. At 300~K it is 4.0, nearly as large as the 1s factor itself, and $n$ falls by 9\%. At 500~K it is 8.2, with a 6\% fall in $n$. These figures set a scale and are not bounds. Shell $\nu$ has $6\nu^2$ states while its Boltzmann factor tends to a constant, so the sum over all shells diverges. A complete treatment must include screening and the donor's effect on the continuum. One standard way to allow for the continuum replaces the weight $e^{\beta E_\nu}$ of a shell bound by $E_\nu$ with $e^{\beta E_\nu}-1-\beta E_\nu$. Summed over all shells $\nu\ge2$, this converges and adds only 0.96 to $g_{\rm hex}$ at 300~K, lowering $n$ by 2\%.

The other estimates are smaller at 300~K than the plain $n=2$ count. With $A$ set to one tenth of the effective Rydberg, \eqref{eq:minus} gives 1--3\% at 100 and 300~K. This is a fraction of the neutral donors, and each negative donor acts as an extra acceptor. Including the same generous count of 15 states in the neutrality condition lowers $n$ by 1\% at 300~K, but by 9\% at 100~K, where neutral donors greatly outnumber free electrons. Band degeneracy changes $n$ at fixed $\mu$ by $-0.1\%$ at 300~K. A second band taken 120~meV higher with the same mass adds 1\% to $N_c$ at 300~K and 6\% at 500~K. A trial spin-orbit splitting of 1~meV, symmetric about the doublet, changes $g_{\rm hex}$ by 0.003 at 100~K.

The chosen doping is higher than in the thick, lightly doped drift layers of high-voltage devices and lower than in conducting substrates. Real layers break the assumption of isolated donors with one sharp level per site. The Coulomb energy at the typical donor spacing $N_D^{-1/3}$ is $e^2N_D^{1/3}/(4\pi\epsilon)$, or 6.8~meV here. Lowering both ionization energies by this amount raises $n$ at 300~K by 5\%, opposite to the effect of the $n=2$ shell. The typical spacing is 21.5~nm. For donors placed at random the mean distance to the nearest neighbour is shorter, about $0.55N_D^{-1/3}=12$~nm. This is still nine times the hydrogenic radius of 1.3~nm, so most ground-state orbitals are well separated. At $10^{19}$~cm$^{-3}$ the spacing would be 4.6~nm, about 3.5 radii, and a count of isolated donor states would no longer be justified. For the layer considered here, the estimated $n=2$ contribution is small at 100~K, so the 1s factor itself is a good approximation there. The carrier density is then more sensitive to level shifts. Only $9.2\times10^{15}$~cm$^{-3}$ donors are ionized at 100~K, and the Coulomb energy at their spacing is 3.1~meV. Lowering $E_s$ by this amount multiplies $e^{\beta E_s}$ by $e^{-3.1/8.62}=0.70$ and raises $n$ by 25\%. At 300~K the 1s factor is less reliable, even if the input energies are correct. In the plain count the $n=2$ shell alone lowers the carrier density by 9\%, and the same plain count for the $n=3$ shell, with 54 states bound by 6.1~meV, would add a further 6.7 to $g_{\rm hex}$. The size of the correction therefore depends on how the excited states are cut off, which these estimates do not settle.

\section*{Computed results}
\begin{verbatim}
Lattice test, energies in hopping t
 lowest four levels: [-3.90804 -3.72738 -3.72738 -3.20883] t
 singlet-doublet splitting 0.18066 t
 valley coupling w -0.06022 t; -3w 0.18066 t
 spread without central cell 6.13e-03 t
 repulsive cell: doublet to singlet 0.10936 t
 doublet split by 2% hopping strain 0.05508 t
Hexagonal donor, mu = -E_D, 300 K, mean bound electrons
 with repulsion 0.8315; without 2.6930
Inputs (rough values for N in 4H-SiC)
 hex: E_D 60 meV, Delta 8 meV, N 5.0e+16 cm^-3, g = 4 at 133.9 K
 cub: E_D 100 meV, Delta 45 meV, N 5.0e+16 cm^-3, g = 4 at 753.4 K
 acceptors 5.0e+15 cm^-3; permittivity 9.8
 masses [0.58 0.31 0.33] m_e; geometric mean 0.390 m_e
Densities in cm^-3
 100 K: kT 8.617 meV, Nc 3.529e+18, g_hex 3.581, g_cub 2.022
   n 4.227e+15; with g=2 6.009e+15; with g=6 2.974e+15
 200 K: kT 17.235 meV, Nc 9.982e+18, g_hex 4.515, g_cub 2.294
   n 3.925e+16; with g=2 4.587e+16; with g=6 3.236e+16
 300 K: kT 25.852 meV, Nc 1.834e+19, g_hex 4.935, g_cub 2.702
   n 7.034e+16; with g=2 7.677e+16; with g=6 6.185e+16
 500 K: kT 43.087 meV, Nc 3.946e+19, g_hex 5.322, g_cub 3.408
   n 8.906e+16; with g=2 9.182e+16; with g=6 8.657e+16
Freeze-out at 40 K: g_hex 2.393
 n full 9.2561e+10, limiting law 9.2562e+10 cm^-3
 n with g=2 1.1074e+11, g=6 3.6913e+10 cm^-3
Neglected effects
 effective Rydberg 55.3 meV, radius 1.33 nm, donor spacing 21.5 nm
 n=2 shell at 100 K adds to g: hex 0.113, cub 0.001; n becomes 4.146e+15 cm^-3
 n=2 shell at 300 K adds to g: hex 4.021, cub 0.856; n becomes 6.422e+16 cm^-3
 n=2 shell at 500 K adds to g: hex 8.216, cub 3.247; n becomes 8.355e+16 cm^-3
 two-electron/neutral ratio at 100 K: hex 0.0095, cub 0.0169
 two-electron/neutral ratio at 300 K: hex 0.0144, cub 0.0264
 band degeneracy changes n at fixed mu, 300 K: -0.135 %
 second band (120 meV up, same mass) adds to Nc, 300 K: 0.96 %
 second band (120 meV up, same mass) adds to Nc, 500 K: 6.17 %
 level-lowering scale 6.82 meV; n at 300 K becomes 7.396e+16 cm^-3
 spin-orbit split 1 meV changes g_hex at 100 K by 0.00266
\end{verbatim}
